# Why source current compliance may fail to limit dielectric breakdown damage: test program

```python
"""
Result under test: a current limit I_c at the source does not limit the current
in a dielectric that breaks down when a capacitance C lies between the two:
    i = I_c - C dV/dt.
Instant collapse: i(t) = I_c + (I0 - I_c) exp(-t/tau), I0 = V0/R, tau = R C.
Excess heat in the spot: R_b tau (I0 - I_c)(I0 + 3 I_c)/2.
Linear conductance rise to 1/R in time t_b: the relative overshoot is at most
    K = C V0^2 / (R t_b I_c^2),
and the peak is near I_c sqrt(K/e) for K >> 1 and t_b > tau.
V0: voltage at breakdown; R = R_s + R_b: contacts plus breakdown spot.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

# ---------- inputs: rough values for a lanthanum-oxide gate capacitor ----------
thickness, permittivity, field_bd, side = 6e-9, 20.0, 5e8, 10e-6
C_cable, I_c, R_b, R_s = 100e-12, 10e-6, 1000.0, 200.0
t_collapse, t_limiter, Z_line = 10e-9, 10e-6, 50.0
R_guard, C_small = 100e3, 1e-15
kappa, heat_cap, radius = 30.0, 2e6, 20e-9   # W/(m K), J/(m^3 K), m
V0 = field_bd * thickness
C_ox = permittivity * epsilon_0 * side**2 / thickness
R = R_s + R_b


def instant_formulas(r_series):
    """Peak current, decay time, time to reach 2 I_c, excess heat in the spot."""
    r = r_series + R_b
    i0, tau = V0 / r, r * C_cable
    t2 = tau * np.log((i0 - I_c) / I_c)
    heat = R_b * tau * (i0 - I_c) * (i0 + 3 * I_c) / 2
    return i0, tau, t2, heat


# ---------- instant collapse: integrate the circuit, compare with formulas ------
for r_series in (R_s, R_guard):
    i0, tau, t2, heat = instant_formulas(r_series)
    r = r_series + R_b

    def circuit(x, y):
        i = y[0] * V0 / r
        return [tau * (I_c - i) / (C_cable * V0),
                tau * i**2 * R_b / (C_cable * V0**2)]
    sol = solve_ivp(circuit, (0, 25), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13, dense_output=True)
    heat_num = sol.y[1, -1] * C_cable * V0**2 - I_c**2 * R_b * 25 * tau
    assert abs(heat_num / heat - 1) < 1e-5
    assert abs(sol.sol(t2 / tau)[0] * V0 / r / (2 * I_c) - 1) < 1e-4
I0, tau, t2, E_excess = instant_formulas(R_s)
I0_guard, _, _, E_guard = instant_formulas(R_guard)
P_peak, P_steady = I0**2 * R_b, I_c**2 * R_b


# ---------- gradual collapse ---------------------------------------------------
def gradual_peak(C, r, t_b, limit):
    """Peak current for conductance rising linearly to 1/r during t_b."""
    i_full, ratio = V0 / r, t_b / (r * C)
    ic = limit / i_full
    sol = solve_ivp(lambda s, v: ratio * (ic - s * v), (ic, 1.0), [1.0],
                    method="Radau", rtol=1e-8, atol=1e-11, dense_output=True)
    s = np.geomspace(max(ic, 1e-5), 1.0, 20001)
    return i_full * np.max(s * sol.sol(s)[0])


for t_b in (0.1 * tau, 0.7 * tau, 3 * tau, 100 * tau):
    if t_b < tau:
        expected = I0 * np.exp(-t_b / (2 * tau))
    else:
        expected = I0 * np.sqrt(tau / t_b) * np.exp(-0.5)
    assert abs(gradual_peak(C_cable, R, t_b, 0.0) / expected - 1) < 1e-4
    # the heat of the discharge alone does not depend on the collapse time
    q = t_b / tau
    energy = solve_ivp(lambda s, y: [-q * min(s, 1) * y[0],
                                     q * min(s, 1) * y[0]**2],
                       (0, 1 + 25 / q), [1.0, 0.0], method="Radau",
                       rtol=1e-8, atol=1e-11, max_step=(1 + 25 / q) / 200)
    assert abs(energy.y[1, -1] - 0.5) < 1e-4

t_K1 = C_cable * V0**2 / (R * I_c**2)        # collapse time for which K = 1
over = {}
for K in (0.01, 0.1, 1.0, 10.0):
    over[K] = gradual_peak(C_cable, R, t_K1 / K, I_c) / I_c
    assert 0 < over[K] - 1 <= K
assert over[0.01] - 1 > 0.8 * 0.01           # the bound is nearly reached
t_mid = 1e-6
K_mid = t_K1 / t_mid
peak_mid = gradual_peak(C_cable, R, t_mid, I_c)
assert abs(peak_mid / (I_c * np.sqrt(K_mid / np.e)) - 1) < 0.03
peak_fast = gradual_peak(C_cable, R, t_collapse, I_c)


# ---------- the same capacitor on either side of a saturating limiter -----------
def located_peak(C_source_side, C_device_side):
    def rhs(s, y):
        i_lim = I_c * np.tanh((y[0] - y[1]) / 0.01)
        return [t_collapse * ((V0 - y[0]) / 50.0 - i_lim) / C_source_side,
                t_collapse * (i_lim - s / R * y[1]) / C_device_side]
    sol = solve_ivp(rhs, (0, 1), [V0, V0], method="Radau", rtol=1e-7,
                    atol=1e-10, dense_output=True)
    s = np.geomspace(1e-5, 1, 20001)
    return np.max(s / R * sol.sol(s)[1])


peak_behind = located_peak(C_cable, C_small)
peak_front = located_peak(C_small, C_cable)
assert abs(peak_front / peak_fast - 1) < 0.01
assert abs(peak_behind / gradual_peak(C_small, R, t_collapse, I_c) - 1) < 0.05
assert peak_front > 50 * peak_behind


# ---------- gate capacitor's own charge, released directly into the spot --------
def two_capacitors(limit):
    """Heat in spot and in contacts during 25 tau, cable and gate both charged."""
    def rhs(x, y):
        i_s, i_f = (y[0] - y[1]) / R_s, y[1] / R_b
        return [tau * (limit - i_s) / C_cable, tau * (i_s - i_f) / C_ox,
                tau * i_f**2 * R_b * 1e9, tau * i_s**2 * R_s * 1e9]
    y = solve_ivp(rhs, (0, 25), [V0, V0, 0, 0], method="Radau",
                  rtol=1e-8, atol=1e-11).y[:, -1]
    return y[2] * 1e-9, y[3] * 1e-9


spot, contacts = two_capacitors(0.0)
assert abs((spot + contacts) / (0.5 * (C_cable + C_ox) * V0**2) - 1) < 1e-5
E_with_gate = two_capacitors(I_c)[0] - P_steady * 25 * tau

# ---------- cable as a wave line: inductor-capacitor ladder, far end open -------
n, transit = 80, Z_line * C_cable
A = np.zeros((2 * n - 1, 2 * n - 1))
for k in range(n - 1):                       # voltages 0..n-1, then Z*currents
    A[k, n + k], A[k + 1, n + k] = -1, 1
    A[n + k, k], A[n + k, k + 1] = 1, -1
A[n - 1, n - 1] = -Z_line / R
dt = transit / 100
step = expm(A * n / transit * dt)
state = np.r_[np.full(n, V0), np.zeros(n - 1)]
line = [V0 / R]
for _ in range(2600):
    state = step @ state
    line.append(state[n - 1] / R)
line = np.array(line)
times = dt * np.arange(line.size)
I_line = V0 / (R + Z_line)
assert abs(line[40:161].mean() / I_line - 1) < 0.003
late = slice(2400, 2601)
lumped_late = (I0 * np.exp(-times[late] / tau)).mean()
assert abs(line[late].mean() / lumped_late - 1) < 0.01

# ---------- heating of the spot: disc source in a uniform medium ----------------
D = kappa / heat_cap
t_heat = radius**2 / (4 * D)
R_th = 1 / (2 * np.pi * kappa * radius)      # from adding steady point sources
pref = (2 * np.sqrt(t_heat) /
        (heat_cap * np.sqrt(4 * np.pi * D) * np.pi * radius**2))


def kernel(x):
    """Heat-kernel response at the disc centre, with time = t_heat x^2."""
    return -np.expm1(-1 / x**2)


steady = pref * (quad(kernel, 0, 1)[0] + quad(kernel, 1, np.inf)[0])
assert abs(steady / R_th - 1) < 1e-6


def temperature(t):
    def integrand(x):
        i = I_c + (I0 - I_c) * np.exp(-(t - t_heat * x**2) / tau)
        return i**2 * R_b * kernel(x)
    return pref * quad(integrand, 0, np.sqrt(t / t_heat), limit=200)[0]


best = minimize_scalar(lambda u: -temperature(np.exp(u)),
                       bounds=(np.log(1e-11), np.log(1e-7)), method="bounded")
dT_peak, t_hot = -best.fun, np.exp(best.x)
assert 0.85 < dT_peak / (P_peak * R_th) < 1.0

# ---------- remaining sizes for the example ------------------------------------
peak_big_local = gradual_peak(C_ox, R_b, t_collapse, I_c)
C_cell = C_ox * (100e-9 / side)**2
E_late = P_peak * t_limiter
R_high = 10e3
I_high = V0 / (R_s + R_high)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Oxide thickness", thickness * 1e9, "nm")
show("Relative permittivity", permittivity)
show("Breakdown field", field_bd / 1e8, "MV/cm")
show("Capacitor side", side * 1e6, "um")
show("Voltage at breakdown V0", V0, "V")
show("Cable capacitance C", C_cable * 1e12, "pF")
show("Compliance I_c", I_c * 1e6, "uA")
show("Spot resistance R_b", R_b, "ohm")
show("Contact resistance R_s", R_s, "ohm")
show("Peak current I0, instant collapse", I0 * 1e3, "mA")
show("Peak current / compliance", I0 / I_c)
show("Decay time tau", tau * 1e9, "ns")
show("Time until current is 2 I_c", t2 * 1e9, "ns")
show("Stored energy C V0^2/2", 0.5 * C_cable * V0**2 * 1e12, "pJ")
show("Excess heat in spot", E_excess * 1e12, "pJ")
show("Peak power in spot", P_peak * 1e3, "mW")
show("Steady power at compliance", P_steady * 1e6, "uW")
show("Peak power / steady power", P_peak / P_steady)
show("Time for steady power to give same heat", E_excess / P_steady * 1e3, "ms")
show("Assumed thermal conductivity", kappa, "W/(m K)")
show("Assumed heat capacity", heat_cap / 1e6, "J/(cm3 K)")
show("Assumed spot radius", radius * 1e9, "nm")
show("Thermal time a^2/(4D)", t_heat * 1e12, "ps")
show("Rise if heat followed peak power", P_peak * R_th, "K")
show("Peak rise from heat kernel", dT_peak, "K")
show("Time of peak rise", t_hot * 1e9, "ns")
show("Steady-power estimate, radius 10 nm", P_peak * R_th * radius / 10e-9, "K")
show("Steady-power estimate, radius 40 nm", P_peak * R_th * radius / 40e-9, "K")
show("Steady rise at compliance", P_steady * R_th, "K")
show("Collapse time for K = 1", t_K1 * 1e3, "ms")
for K in over:
    show(f"Peak / I_c at K = {K:g}", over[K])
show("K for 1 us collapse", K_mid)
show("Peak for 1 us collapse", peak_mid * 1e3, "mA")
show("Estimate I_c sqrt(K/e), 1 us", I_c * np.sqrt(K_mid / np.e) * 1e3, "mA")
show("K for 10 ns collapse", t_K1 / t_collapse)
show("Peak for 10 ns collapse", peak_fast * 1e3, "mA")
show("100 pF on device side of limiter, peak", peak_front * 1e3, "mA")
show("100 pF on source side, 1 fF left, peak", peak_behind * 1e6, "uA")
show("Gate capacitance of 10 um device", C_ox * 1e12, "pF")
show("Instant peak with gate charge V0/R_b", V0 / R_b * 1e3, "mA")
show("Excess heat with gate charge", E_with_gate * 1e12, "pJ")
show("Cable transit time", transit * 1e9, "ns")
show("First current step on 50 ohm cable", I_line * 1e3, "mA")
show("Extra heat if limiter acts after 10 us", E_late * 1e9, "nJ")
show("Bound on leakage / peak current", I_c / I0 * 100, "%")
show("Peak current if R_b = 10 kohm", I_high * 1e3, "mA")
show("Peak power if R_b = 10 kohm", I_high**2 * R_high * 1e3, "mW")
show("100 kohm at device: cable peak", I0_guard * 1e6, "uA")
show("100 kohm at device: cable excess heat", E_guard * 1e12, "pJ")
show("Limiter at 10 um device, 10 ns: peak", peak_big_local * 1e3, "mA")
show("Gate capacitance of 100 nm cell", C_cell * 1e15, "fF")
print("ALL CHECKS PASSED")
```

It prints:

```
Oxide thickness: 6 nm
Relative permittivity: 20
Breakdown field: 5 MV/cm
Capacitor side: 10 um
Voltage at breakdown V0: 3 V
Cable capacitance C: 100 pF
Compliance I_c: 10 uA
Spot resistance R_b: 1000 ohm
Contact resistance R_s: 200 ohm
Peak current I0, instant collapse: 2.5 mA
Peak current / compliance: 250
Decay time tau: 120 ns
Time until current is 2 I_c: 662.1 ns
Stored energy C V0^2/2: 450 pJ
Excess heat in spot: 378 pJ
Peak power in spot: 6.25 mW
Steady power at compliance: 0.1 uW
Peak power / steady power: 6.25e+04
Time for steady power to give same heat: 3.78 ms
Assumed thermal conductivity: 30 W/(m K)
Assumed heat capacity: 2 J/(cm3 K)
Assumed spot radius: 20 nm
Thermal time a^2/(4D): 6.667 ps
Rise if heat followed peak power: 1658 K
Peak rise from heat kernel: 1558 K
Time of peak rise: 1.294 ns
Steady-power estimate, radius 10 nm: 3316 K
Steady-power estimate, radius 40 nm: 828.9 K
Steady rise at compliance: 0.02653 K
Collapse time for K = 1: 7.5 ms
Peak / I_c at K = 0.01: 1.009
Peak / I_c at K = 0.1: 1.074
Peak / I_c at K = 1: 1.411
Peak / I_c at K = 10: 2.674
K for 1 us collapse: 7500
Peak for 1 us collapse: 0.5325 mA
Estimate I_c sqrt(K/e), 1 us: 0.5253 mA
K for 10 ns collapse: 7.5e+05
Peak for 10 ns collapse: 2.399 mA
100 pF on device side of limiter, peak: 2.399 mA
100 pF on source side, 1 fF left, peak: 24.11 uA
Gate capacitance of 10 um device: 2.951 pF
Instant peak with gate charge V0/R_b: 3 mA
Excess heat with gate charge: 393.1 pJ
Cable transit time: 5 ns
First current step on 50 ohm cable: 2.4 mA
Extra heat if limiter acts after 10 us: 62.5 nJ
Bound on leakage / peak current: 0.4 %
Peak current if R_b = 10 kohm: 0.2941 mA
Peak power if R_b = 10 kohm: 0.8651 mW
100 kohm at device: cable peak: 29.7 uA
100 kohm at device: cable excess heat: 5.94 pJ
Limiter at 10 um device, 10 ns: peak: 0.9958 mA
Gate capacitance of 100 nm cell: 0.2951 fF
ALL CHECKS PASSED
```
